# Choosing the number of Widom insertions for helium in silica

## A cell with one flat pocket

Take a periodic cell in which a helium atom has energy $-u$ inside a pocket that fills a fraction $f$ of the volume, and infinite energy elsewhere. Drop a test atom at a uniformly random point and record its Boltzmann factor $w=e^{-\beta U}$, with $\beta=1/k_BT$. The record is $e^{\beta u}$ with probability $f$ and zero otherwise, so

$$\langle w\rangle=f e^{\beta u},\qquad \langle w^2\rangle=f e^{2\beta u},\qquad \frac{\langle w^2\rangle}{\langle w\rangle^2}=\frac1f .$$

The relative variance of one record is therefore $v=1/f-1$. The depth $u$ has cancelled: the cost of sampling is set by how rarely the pocket is hit. If $f=1/75$, a run of 100 insertions misses it altogether with probability $(74/75)^{100}\approx0.26$. Such a run returns a mean of zero with an estimated error of zero.

The setting treated here is the number $N$ of test insertions, used when a program supplies the energy of a guest atom in a periodic host. Each insertion costs up to one energy evaluation. The questions are how large $N$ must be, when the reported error can be believed, and when a regular grid is the better choice.

## What the average measures

Treat helium as a classical point in a rigid host of volume $V$, so dilute that dissolved atoms do not interact. Energies are relative to an atom at rest in vacuum. With $\Lambda$ the thermal wavelength, the one-atom partition function is

$$Z_1=\frac1{\Lambda^3}\int_V e^{-\beta U(\mathbf r)}d^3r=\frac{VS}{\Lambda^3},\qquad S=\langle e^{-\beta U}\rangle,$$

where the average is uniform over the whole cell. For $M$ atoms $Z_M=Z_1^M/M!$, so adding one more costs

$$\mu=-k_BT\ln\frac{Z_{M+1}}{Z_M}=-k_BT\ln\frac{Z_1}{M+1}\approx k_BT\ln\frac{c\Lambda^3}{S},$$

with $c=M/V$ and $M\gg1$. The ideal gas outside is the case $S=1$: $\mu=k_BT\ln(c_g\Lambda^3)$, with $c_g=p/k_BT$. Equal chemical potentials give $c=Sc_g$, hence

$$c=K_Hp,\qquad K_H=\frac{S}{k_BT}.$$

$S$ is the ratio of dissolved to gas density. A grand-canonical simulation of non-interacting atoms, with the gas density chosen so that this relation predicts a mean of 2.000 atoms, gave $2.011\pm0.038$.

Barriers between pockets affect $S$ only through their own small Boltzmann weight, not through the time needed to cross them. Closed pockets that helium cannot reach would be counted too, and must be excluded by hand. In the network below all cages are equivalent and connected.

## The error of $N$ insertions

The estimate is $\hat S=N^{-1}\sum_i w_i$. Its mean is $S$ for any $N$. The insertions are independent, so the variances add:

$$\mathrm{Var}\,\hat S=\frac1{N^2}\,N\left(\langle w^2\rangle-S^2\right)=\frac{S^2v}{N},\qquad v=\frac{\langle w^2\rangle}{S^2}-1 .$$

For a target relative standard error $\eta$,

$$N=\frac{v}{\eta^2}.$$

Two relations help to find $v$ beforehand. First, $w^2=e^{-2\beta U}$ is the Boltzmann factor at half the temperature. For a temperature-independent $U$,

$$1+v(T)=\frac{S(T/2)}{S(T)^2}.$$

Second, if $U_0$ is the lowest energy in the cell, then $w\le w_{\max}=e^{-\beta U_0}$. Thus $w^2\le w_{\max}w$, and averaging gives

$$1+v\le\frac{w_{\max}}{S}.$$

This bound needs a minimization and a rough $S$, but no estimate of the variance.

### A smooth cage instead of a flat one

Write $S=A(T)e^{-\beta U_0}$. The factor $A$ is an effective accessible fraction of the cell. The half-temperature relation becomes

$$1+v=\frac{A(T/2)e^{-2\beta U_0}}{A(T)^2e^{-2\beta U_0}}=\frac{A(T/2)}{A(T)^2}.$$

The depth cancels again. For a well rising as $|\mathbf x|^q$ about its minimum, the substitution $\mathbf x=T^{1/q}\mathbf y$ shows that $A\propto T^s$ with $s=3/q$. Then

$$1+v=\frac{2^{-s}}{A}=2^{-s}\frac{w_{\max}}{S}.$$

A flat pocket has $s=0$ and attains the bound; a harmonic cage has $s=3/2$. Cooling shrinks $A$ when $s>0$ and so raises the required $N$.

The exponent can be read from the mean energy of a dissolved atom, $E=\langle Uw\rangle/\langle w\rangle$. Since $\partial w/\partial\beta=-Uw$, we have $d\ln S/d\beta=-E$. Also $\ln S=\ln A-\beta U_0$, so $d\ln A/d\beta=-(E-U_0)$. With $d\ln T=-d\ln\beta$,

$$s=\frac{d\ln A}{d\ln T}=\beta(E-U_0).$$

## Helium in a periodic silica network

The example is an idealized cristobalite-type SiO$_2$ network with cubic edge $a=0.72$ nm. Silicon occupies diamond sites and the 16 oxygen atoms sit at the bond midpoints. The energy is a sum over oxygen images,

$$U(\mathbf r)=4\varepsilon\sum_j\left[\left(\frac{\sigma}{r_j}\right)^{12}-\left(\frac{\sigma}{r_j}\right)^6\right],$$

with round effective parameters $\sigma=0.29$ nm and $\varepsilon=2.5$ meV. Silicon has no separate term. Beyond $r_c=1.2$ nm the oxygen is treated as a uniform density $\rho$, which adds $4\pi\rho\int_{r_c}^\infty r^{-4}dr=4\pi\rho/(3r_c^3)$ to the sixth-power sum, and similarly $4\pi\rho/(9r_c^9)$ to the twelfth-power sum. Moving the cutoff to 2.0 nm lowers $S$ by just under 0.1% ($-0.07\%$ on a $24^3$ grid, about $-0.09\%$ on $48^3$), enough to move its fourth digit.

At 300 K, $k_BT=25.85$ meV. The cage centre lies at $-30.9$ meV and the centre of the window between cages at $127.5$ meV. Integration on a $48^3$ grid gives

$$S=0.01834,\qquad v=74.1 .$$

A 1% error therefore needs $N=74.1/0.01^2\approx7.4\times10^5$ insertions. For one million, the predicted relative error is $\sqrt{74.1/10^6}=0.86\%$, or $0.00016$ in $S$. The run gave $S=0.01860\pm0.00016$, which is 1.6 standard errors above the grid value.

The Henry constant from the grid is

$$K_H=\frac{0.01834}{k_B(300\ \mathrm K)}=5.90\times10^{14}\ \frac{\text{atoms}}{\text{cm}^3\,\text{Torr}}=7.35\times10^{-6}\ \frac{\text{mol}}{\text{m}^3\,\text{Pa}},$$

and from insertion $(5.99\pm0.05)\times10^{14}$ atoms/(cm$^3$ Torr). At 760 Torr there are $2.1\times10^{-5}$ atoms per cage, so neglecting helium–helium interaction in the solid is reasonable here.

The a-priori relations can now be tried. The largest weight is $w_{\max}=e^{30.87/25.85}=3.30$, so the bound reads $1+v\le3.30/0.01834=180$. The actual value is 75, and a harmonic cage would give $180/2^{3/2}=64$. The computed mean energy is $E=0.63$ meV, so $s=(0.63+30.87)/25.85=1.22$. Moving the cutoff to 1.3 nm or beyond raises $E$ and $U_0$ by 0.03 to 0.04 meV each ($E$ becomes 0.66 meV), which leaves $s$ unchanged to the digits shown. This exponent gives $1+v\approx180/2^{1.22}=77$, close to 75. The well is not a pure power law: $s$ rises to 1.30 at 150 K, and what enters $A(T/2)/A(T)$ is the mean of $s$ over $\ln T$ between 150 and 300 K, which is 1.26 and returns 75. An exponent below $3/2$ corresponds to an effective well steeper than a parabola.

The half-temperature relation can be checked at 600 K, where $S=0.02282$: $0.01834/0.02282^2=35.2$, against $1+v=35.2$ from the grid at that temperature.

## When the reported error can be believed

A simulation estimates its error from its own scatter. By analogy with the flat pocket, define the effective number of hits

$$h=\frac{N}{1+v}.$$

For large $v$ this is about $1/\eta^2$. The million insertions were cut into blocks of length $n$, and each block was given the interval $\bar w\pm1.96\,s_w/\sqrt n$ from its own standard deviation $s_w$. The table shows the relative error of a block mean and how often the nominal 95% interval contained the grid value.

| $n$ | $h$ | error predicted | error seen | coverage |
|---|---|---|---|---|
| 100 | 1.3 | 86% | 87% | 69% |
| 1000 | 13 | 27% | 28% | 93% |
| 10000 | 133 | 8.6% | 8.8% | 94% |

The variance formula holds in all three rows. The intervals fail badly in the first and still miss somewhat too often in the second, mostly because the block mean and its estimated error are both too small. The flat pocket with $f=1/75$ fails in a similar way: 26% of its runs of 100 have no hit, and their zero-width interval at zero must miss. Its coverage cannot exceed 74%. The last row rests on 100 blocks, so its coverage is uncertain by about two percentage points. The second rests on 1000 blocks, uncertain by about one point, and all come from a run whose mean lies 1.4% above the grid value, which flatters the coverage; over many more blocks it is nearer 91%.

For a network like this one, a reported relative error of 10% or less, backed by $h\gtrsim100$, is a usable error bar. A short run cannot certify itself, because a run that has missed the cages holds no record of the large weights that determine $S$ and $v$. Compute $h$ with $v$ from the bound or from a grid, not from the short run alone.

### If the free energy is wanted

The excess chemical potential is $-k_BT\ln S$. Put $\hat S=S(1+\delta)$, with $\langle\delta\rangle=0$ and $\langle\delta^2\rangle=v/n$. Expanding the logarithm,

$$\langle\ln\hat S\rangle=\ln S+\langle\delta\rangle-\tfrac12\langle\delta^2\rangle+\dots\approx\ln S-\frac{v}{2n}.$$

The free energy is thus overestimated by $k_BTv/(2n)$ to leading order, provided $v/n\ll1$ and runs without any hit are negligibly rare. For $n=1000$ the predicted shift of the logarithm is $-0.037$, which raises the free energy by 0.96 meV. The blocks gave $-0.0388\pm0.0017$ for the mean of $\ln(1+\delta)-\delta$, which has the same expectation as $\ln(1+\delta)$ because $\langle\delta\rangle=0$, but less noise. Averaging the logarithms of many short runs leaves the bias in place. Average $w$ over all runs first, then take one logarithm.

## Two companion settings

**Overlap distance.** An insertion closer than 0.20 nm to an oxygen atom is assigned $w=0$ without computing the full sum. Only 17.2% of the insertions survive this filter. The grid, evaluated without it, puts the discarded share of $\langle w\rangle$ at about $2\times10^{-17}$. This is only an order of magnitude, because the discarded weight sits in a layer just inside 0.20 nm that is much thinner than the grid spacing, but it is clearly negligible. The rejected insertions still belong in $N$. Dividing by the survivors alone would multiply $S$ by $1/0.172=5.8$. A safe distance depends on the potential and the temperature, so it must be checked again when either changes.

**Grid instead of random points.** On a periodic grid with $n_g$ points per edge, a Fourier component of $w$ sums to zero, as it should, unless each of its integer indices is a multiple of $n_g$. The error thus comes from components at these high indices, which are small for a smooth $w$. Going from $48^3$ to $24^3$ points changes $S$ by 0.14% and $v$ by $-0.7\%$. The mean energy $E$, a small difference of large terms, is more sensitive: it falls from 0.63 to 0.09 meV, so it needs the finer grid. The sign and size of these errors depend on where the coarse grid sits: shifted by half a spacing along each axis, it gives $E=1.17$ meV and a change in $S$ of $-0.13\%$. The coarser grid has 13,824 points. Random insertion would need $74.1/0.00143^2\approx3.6\times10^7$ points for a standard error of 0.14%.

For one atom in a small rigid cell, the grid is the better choice. Its cost grows as $n_g^d$ with the number $d$ of coordinates, whereas $N=v/\eta^2$ contains no explicit $d$. Random insertion becomes attractive when host coordinates must be averaged too, though $v$ may then change.

## Temperature

From $\ln K_H=\ln\beta+\ln S$,

$$-\frac{d\ln K_H}{d\beta}=E-k_BT=0.63-25.85=-25.2\ \text{meV},$$

and a finite difference of $\ln K_H$ gives the same value. The negative sign means that $K_H$ falls on heating. The density ratio does the opposite, since $d\ln S/dT=E/(k_BT^2)$ and $E$ is slightly positive. With the network held fixed:

| $T$ (K) | $S$ | $v$ | $K_H$ (atoms/(cm$^3$ Torr)) |
|---|---|---|---|
| 300 | 0.0183 | 74 | $5.9\times10^{14}$ |
| 600 | 0.0228 | 34 | $3.7\times10^{14}$ |
| 900 | 0.0291 | 23 | $3.1\times10^{14}$ |

At fixed relative error, the run at 900 K needs about a third as many insertions as the one at 300 K.

## How small an error is worth buying

An error $\Delta$ common to all energies multiplies $S$ by $e^{-\beta\Delta}$. At 300 K, 1 meV changes $S$ by about 4%. Sampling to 1% is therefore matched to energies good to 0.26 meV. The following effects, each taken alone at 300 K, set the scale for this model.

**Contact distance.** Raising $\sigma$ by 1% multiplies $S$ by 0.73; lowering it by 1% multiplies $S$ by 1.33. The 12 nearest oxygen atoms are $\sqrt{11}\,a/8=0.299$ nm from the cage centre, inside the pair minimum at $2^{1/6}\sigma=0.326$ nm, so helium is squeezed. Because $U$ depends on lengths only through their ratios to $\sigma$, a 1% larger $\sigma$ is equivalent to a cell edge smaller by the factor 1.01.

**Well depth.** Raising $\varepsilon$ by 10% changes $S$ by only $+0.3\%$. The first-order change is $-0.1\beta E=-0.25\%$, so higher orders decide the sign. This insensitivity reflects the near-cancellation of attraction and repulsion in $E$ at this temperature.

**Quantum motion.** Split the Boltzmann operator symmetrically into two equal steps. The free-particle kernel for $\beta/2$ is proportional to $e^{-md^2/(\hbar^2\beta)}$, where $d$ is the distance between the two beads. It appears twice in the trace, giving a Gaussian of variance $\hbar^2\beta/(4m)$ per axis. With $\psi=e^{-\beta U/2}$ and Fourier weights $P_k=|\psi_k|^2/\sum_k|\psi_k|^2$, the ratio of the two-bead to the classical result is

$$Q_2=\sum_kP_ke^{-\hbar^2\beta k^2/(8m)} .$$

The symmetric splitting has a leading error $C/P^2$ for $P$ beads. One bead is the classical case, $Q_1=1=Q+C$, while $Q_2=Q+C/4$. Eliminating $C$,

$$Q\approx1+\tfrac43(Q_2-1)\approx1-\frac{\hbar^2\beta}{6m}\sum_kP_kk^2,$$

where the last form is the leading order in $\hbar^2$. The extrapolated factor $1+\tfrac43(Q_2-1)$, labelled "two-bead" in the output, is 0.894 and the leading order gives 0.886. For a one-dimensional cosine potential with the same barrier and cage spacing, the extrapolated factor was 0.9833 and diagonalization gave 0.9832. Classical sampling thus overestimates $S$ by about 12% relative to the quantum value.

**Oxygen vibration.** In a moving host, the Boltzmann factor of the insertion is averaged over the motion of the empty host. If the oxygen displacements are independent, the average of a product is a product of averages:

$$\Big\langle\prod_je^{-\beta\phi(r_j)}\Big\rangle=\prod_j\big\langle e^{-\beta\phi(r_j)}\big\rangle,$$

where $\phi$ is the pair energy. For Gaussian displacements of 0.01 nm rms per axis, a rough room-temperature size, $S$ is multiplied by 0.91. At one point inside a cage the product form gave a weight of 1.155, and explicit random displacements gave $1.154\pm0.003$. Correlated motion of neighbouring oxygen atoms is left out.

## The model beside real silica glass

The network has a density of 2.14 g/cm$^3$; silica glass has roughly 2.2. Closing this gap by uniform compression would shorten the edge by about 1% and, by the scaling above, lower $S$ by roughly a quarter. The parameters were not fitted to measured helium solubilities, so the computed $S$ of about 0.02 should not be read as a prediction for real glass.

Real glass breaks the assumption of identical cages. It has a distribution of cage sizes, and the strong dependence on contact distance shows that the average would give large cages extra weight. How far this moves $S$ was not computed; neither were relaxation of the network around helium and electrostatic induction. The window energy, 0.158 eV above the cage centre, concerns how fast helium moves and not how much dissolves.

For this model a sampling error of 1% is already far below the effect of a 1% change in $\sigma$. Beyond that point, effort is better spent on the He–O repulsion and the host structure than on more insertions. A smaller error is justified when two calculations with the same potential and structure are compared. The full numerical output follows.

## Table of computed values

```
cell edge 0.72 nm, sigma 0.29 nm, eps 2.5 meV
temperature 300.0 K, kT = 25.852 meV
O per cell 16, density 2.138 g/cm3
cutoff 1.2 nm, overlap distance 0.2 nm
cage-centre energy -30.87 meV
window-centre energy 127.51 meV
window minus cage 0.1584 eV
grid 48^3: S = 0.018345, v = 74.073
S shift, 24^3 grid against 48^3: 0.14280 %
v shift, 24^3 grid against 48^3: -0.68730 %
S shift, cutoff 2.0 against 1.2 nm: -0.0716 %
weight lost by overlap rejection: 2.33e-17
insertions 1000000, surviving rejection 17.24 %
Widom S = 0.018598, own error 0.000160
grid-predicted error 0.000158, z = 1.60
K_H grid  = 5.9049e+14 atoms/(cm3 Torr)
K_H Widom = 5.9864e+14 atoms/(cm3 Torr)
K_H Widom error = 5.1e+12 same unit
K_H grid  = 7.3546e-06 mol/(m3 Pa)
insertions for 1 % error: 7.407e+05
block 100: error predicted 86.07 %, seen 86.94 %, coverage 69.4 %
block 1000: error predicted 27.22 %, seen 27.85 %, coverage 93.4 %
block 10000: error predicted 8.61 %, seen 8.76 %, coverage 94.0 %
ln S bias, n=1000: predicted -0.03704
ln S bias, n=1000: seen -0.03878 +- 0.00165
free-energy bias, n=1000: 0.957 meV
grand-canonical mean 2.011 +- 0.038
grand-canonical expected 2.000
mean energy E 0.634 meV
heat E-kT -25.218, from slope -25.218 meV
300 K: S 0.01834, v 74.07, K_H 5.905e+14 atoms/(cm3 Torr)
600 K: S 0.02282, v 34.24, K_H 3.672e+14 atoms/(cm3 Torr)
900 K: S 0.02915, v 22.54, K_H 3.127e+14 atoms/(cm3 Torr)
thermal wavelength 0.0504 nm
quantum factor: leading 0.8859, two-bead 0.8944
quantum factor from Laplacian 0.8859
1D factor: exact 0.98322, leading 0.98294, two-bead 0.98334
O vibration 0.01 nm rms per axis: S factor 0.9129
vibration test: product 1.1547, direct 1.1535 +- 0.0025
sigma +1 %: S factor 0.7322
sigma -1 %: S factor 1.3258
eps +10 %: S factor 1.0027
atoms per cage at 760 Torr: 2.094e-05
```
